\section*{Tensile stress behind a sliding ball: response to changes}

\textbf{Setting.} A Cu ball slides in the $+x$ direction on Si through a bond pad. The pad is taken in the limit of zero thickness, so it passes the contact tractions on unchanged. Tension is positive; the origin is the contact centre; $a$ is the contact radius.

\textbf{Premises.}
\begin{itemize}
\item Ball and substrate are elastic and isotropic; the substrate is a half-space with shear modulus $G$ and Poisson ratio $0\le\nu\le 1/2$.
\item The pressure is Hertzian, $p=p_0\sqrt{1-r^2/a^2}$, and friction does not alter it.
\item The whole contact slips: the substrate carries the shear traction $\mu p$ along $+x$.
\end{itemize}

\textbf{Question.} How does the stress $\sigma$ at the trailing edge $x=-a$ respond if (A) $\mu$ is halved, (B) the load $P$ is doubled, (C) the ball is made rigid, (D) the sliding direction is reversed, (E) $\nu$ is raised at fixed $p_0$? Everything not named stays fixed, except that in (E) the load is readjusted to hold $p_0$.

\subsection*{The result}

\textbf{Pressure part.} A normal point force $P$ gives the surface displacement $u_r=-(1-2\nu)P/(4\pi Gr)$ (Boussinesq). A $1/r$ field obeys Gauss's law in the plane, so $P$ is replaced by the load $N(r)$ inside radius $r$. Hooke's law with $\sigma_z=-p$ then gives
\begin{equation}
\sigma_r=-p(r)+\frac{(1-2\nu)N(r)}{2\pi r^2}.
\end{equation}
At $r=a$, $p=0$ and $N=2\pi a^2p_0/3$, hence $\sigma_r=kp_0$ with $k=(1-2\nu)/3$. Outside, $\sigma_r$ falls as $1/r^2$. Inside, with $t=\sqrt{1-r^2/a^2}$,
\begin{equation}
\frac{\sigma_r}{p_0}=k-\frac{t\,[1+(1-k)t]}{1+t}\le k .
\end{equation}

\textbf{Friction part.} Cerruti's surface displacements for a point force $Q$ along $+x$ give, at offset $(X,Y)$ and distance $s$ from the force,
\begin{equation}
\sigma_x=-\frac{Q}{\pi}\left[\frac{(1-2\nu)X}{s^3}+\frac{3\nu X^3}{s^5}\right].
\end{equation}
Sum over the contact in polar coordinates $(s,\varphi)$ about the point $x=-b$, $b\ge a$. Along each ray that meets the contact,
\begin{equation}
\int \mu p\,\frac{ds}{s}=\frac{\pi\mu p_0}{a}\left(b\cos\varphi-\sqrt{b^2-a^2}\right).
\end{equation}
At $b=a$ this is $\pi\mu p_0\cos\varphi$, and
\begin{equation}
\sigma_x=\mu p_0\int_{-\pi/2}^{\pi/2}\left[(1-2\nu)\cos\varphi+3\nu\cos^3\varphi\right]\cos\varphi\,d\varphi
=\frac{\pi\mu(4+\nu)}{8}\,p_0 .
\end{equation}
For $b>a$ the ray integral and the range of $\varphi$ both shrink as $b$ grows, so the stress falls. Inside the contact, opposite rays combine (principal value) to $\pi\mu p_0(b/a)\cos\varphi$, so the stress is linear in $x$. It is odd in $x$, hence compressive for $x>0$.

\textbf{Sum.} Both parts take their largest value on the sliding axis at $x=-a$:
\begin{equation}
\sigma=p_0\left[\frac{1-2\nu}{3}+\frac{\pi\mu(4+\nu)}{8}\right].
\end{equation}
Hertz's law supplies
\begin{equation}
p_0=\left(\frac{6PE_*^2}{\pi^3R^2}\right)^{1/3},\qquad
\frac{1}{E_*}=\frac{1-\nu}{2G}+\frac{1-\nu_b}{2G_b},
\end{equation}
with ball radius $R$ and subscript $b$ for the ball.

\subsection*{Prediction by reasoning}
\begin{itemize}
\item[(A)] The friction term halves and the pressure term stays. $\sigma$ falls, but by less than half.
\item[(B)] The contact area grows as $P^{2/3}$, so $p_0$ grows as $P^{1/3}$. $\sigma$ rises by the factor $2^{1/3}$.
\item[(C)] The ball's compliance drops out and $E_*$ rises. The same load presses on a smaller area; $\sigma$ rises as $E_*^{2/3}$.
\item[(D)] At the fixed point $x=-a$ the friction term changes sign. The point goes into compression if $\mu>8(1-2\nu)/[3\pi(4+\nu)]$. The tensile peak keeps its size and moves to $x=+a$.
\item[(E)] The pressure term falls and the friction term rises:
\begin{equation}
\frac{\partial\sigma}{\partial\nu}=p_0\left(\frac{\pi\mu}{8}-\frac{2}{3}\right).
\end{equation}
$\sigma$ falls for $\mu<16/(3\pi)$ and rises above it.
\end{itemize}

\subsection*{Prediction by calculation}

Each crystal is replaced by an isotropic solid with the Voigt averages
\begin{equation}
K=\frac{C_{11}+2C_{12}}{3},\quad G=\frac{C_{11}-C_{12}+3C_{44}}{5},\quad \nu=\frac{3K-2G}{6K+2G}.
\end{equation}
Compiled values of $C_{11},C_{12},C_{44}$ are 168.3, 121.2, 75.7 GPa for Cu (Blaschke, room temperature) and 165.64, 63.94, 79.51 GPa for Si (Oses 2018). They give $\nu=0.218$, $\nu_b=0.323$ and $E_*=83.9$ GPa.

Take $p_0=0.3$ GPa and an assumed $\mu=0.4$. The pressure term is 0.188, the friction term 0.663, and $\sigma=0.255$ GPa. In (E), $\nu$ rises by 0.05.

\begin{center}
\begin{tabular}{lcc}
Change & new $\sigma$ (GPa) & new/old \\ \hline
(A) $\mu$ halved & $0.156$ & $0.611$ \\
(B) $P$ doubled & $0.322$ & $1.26$ \\
(C) rigid ball & $0.415$ & $1.63$ \\
(D) reversed, at $x=-a$ & $-0.142$ & $-0.558$ \\
(E) $\nu$ raised & $0.248$ & $0.970$
\end{tabular}
\end{center}

All five signs agree with the reasoning. For (D) the threshold is $\mu=0.114$, below the assumed value; for (E) it is $\mu=1.70$, above it. The stresses are those of the model with the assumed $\mu$.